\section*{Zero-Temperature Fowler-Nordheim Prefactor from the WKB Exponent and Metal Supply Function, part 2}

Electrons tunnel from a metal ($x<0$, mass $m_M$, Fermi energy $E_F$) into an oxide ($x>0$, mass $m_{ox}$) through a barrier of height $\phi$ above the Fermi level. Energies $E$ are measured from the bottom of the metal band, $q>0$, and $F$ and $J$ are the magnitudes of the oxide field and current density. The transverse wavevector $k_t$ and $E$ are conserved; the image force is omitted.

With $s=\hbar^2k_t^2/(2m_{ox})$, the normal energy in the oxide is $W=E-s$, and $\varepsilon=E_F-W$. The decay constant $\kappa$ obeys $\hbar^2\kappa^2/(2m_{ox})=y$, where $y=\phi+\varepsilon-qFx$. The current is
\begin{equation}
J=\frac{2q}{(2\pi)^3}\int_{k_x>0,\;E<E_F}d^2k_t\,dk_x\;v_x\,T .
\label{eq:Jdef}
\end{equation}
The bare WKB choice $T=e^{-G}$ gives, at zero temperature, the supply function $S\varepsilon$ and a current independent of $m_M$:
\begin{align}
J_{WKB}&=S\int_0^\infty\varepsilon e^{-G(\varepsilon)}d\varepsilon,
&G(\varepsilon)&=G_0\left(1+\frac{\varepsilon}{\phi}\right)^{3/2},\label{eq:r1}\\
J_{FN}&=S d^2e^{-G_0}=\frac{q^3F^2}{8\pi h\phi}e^{-G_0},
&d&=\frac{2\phi}{3G_0},\label{eq:r2}
\end{align}
with $S=q\,m_{ox}/(2\pi^2\hbar^3)$, $G_0=4\sqrt{2m_{ox}}\,\phi^{3/2}/(3\hbar qF)$ and $A=q^3/(8\pi h\phi)$. $J_{FN}$ linearizes $G$ in $\varepsilon$, and
\begin{align}
\frac{J_{WKB}}{J_{FN}}&=1-\frac{3!}{6G_0}
+\frac1{G_0^2}\left(\frac{4!}{54}+\frac{5!}{72}\right)+\cdots\nonumber\\
&=1-\frac1{G_0}+\frac{19}{9G_0^2}+\cdots .
\label{eq:ratio}
\end{align}
If $T$ is instead assigned to the metal's normal energy $\hbar^2k_x^2/(2m_M)$, the linearized current is
\begin{equation}
J_{n}=\frac{q\,m_M}{2\pi^2\hbar^3}\,d^2e^{-G_0}
=\frac{m_M}{m_{ox}}\,A F^2e^{-G_0}.
\label{eq:normal}
\end{equation}

The example has $\phi=3$ eV, $E_F=5$ eV, $m_{ox}=0.4\,m_e$, $m_M=m_e$ and $F=1$ V/nm. It gives $G_0=22.449$, $d=0.0891$ eV, $J_{FN}=91.5$ A/m$^2$, $J_{WKB}=87.8$ A/m$^2$ and a mean $\varepsilon$ of 0.171 eV. In the linearization test at 0.25 V/nm, $J_{WKB}/J_{FN}$ is 0.9891, against 0.9889 from $1-1/G_0$.

\subsection{Consequences for a Fowler-Nordheim plot}

Write $G_0=B/F$; in the example $B=22.45$ V/nm. Equation (\ref{eq:r2}) makes $\ln(J/F^2)$ a straight line in $t=1/F$, with slope $-B$ and intercept $\ln A$. The curvature of the exponent bends this line slightly. With the first correction in (\ref{eq:ratio}),
\begin{equation}
\ln\frac{J_{WKB}}{F^2}\simeq\ln A-Bt-\frac1{Bt} .
\end{equation}
The local slope is $-B+1/(Bt^2)=-B(1-1/G_0^2)$, since $Bt=G_0$. The tangent at $t$, continued to $t=0$, has the intercept
\begin{equation}
\ln A-Bt-\frac1{Bt}-t\left(-B+\frac1{Bt^2}\right)=\ln A-\frac2{G_0}.
\end{equation}
The slope is nearly unaffected, with a relative change of 0.2 percent for $G_0=22.4$. To first order in $1/G_0$ the apparent prefactor is lowered by the fraction $2/G_0$, which is 9 percent here. The second-order term of (\ref{eq:ratio}) adds $29/(6G_0^2)$ to the intercept and brings the lowering to about 8 percent. A barrier height inferred from the intercept through $A\propto1/\phi$ would be too large by a similar fraction, even if all other assumptions held.

The current is sensitive to its inputs. From (\ref{eq:r2}),
\begin{equation}
\frac{\partial\ln J_{FN}}{\partial\ln F}=2+G_0,\quad
\frac{\partial\ln J_{FN}}{\partial\ln\phi}=-1-\frac{3G_0}{2},\quad
\frac{\partial\ln J_{FN}}{\partial\ln m_{ox}}=-\frac{G_0}{2}.
\end{equation}
In the example these are 24.4, $-34.7$ and $-11.2$. An error of one percent in the field changes the current by about a quarter, far more than the linearization does.

\subsection{What the bare exponential leaves out}

The WKB exponential describes decay under the barrier but not the matching at the abrupt interface. For a uniform field the matching can be solved. In the oxide the normal part of the wavefunction obeys
\begin{equation}
\psi''=\frac{2m_{ox}}{\hbar^2}(b-qFx)\psi,\qquad b=\phi+\varepsilon .
\end{equation}
Define $\ell=[\hbar^2/(2m_{ox}qF)]^{1/3}$ and $z=(b-qFx)/(qF\ell)$. Then $d/dx=-\ell^{-1}d/dz$, and the equation becomes $d^2\psi/dz^2=z\psi$, which is solved by Airy functions. Far beyond the turning point $z$ is large and negative. There $\mathrm{Ai}$ and $\mathrm{Bi}$ behave as a sine and a cosine of the same phase $\tfrac23|z|^{3/2}+\tfrac{\pi}{4}$ with equal amplitudes. The phase grows with $x$, so the outgoing wave is $\psi=\mathrm{Bi}+i\,\mathrm{Ai}$. Its probability flux follows from the Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$:
\begin{equation}
j=\frac{\hbar}{m_{ox}}\,\mathrm{Im}\!\left(\psi^*\frac{d\psi}{dx}\right)
=-\frac{\hbar}{m_{ox}\ell}\left(\mathrm{Bi}\,\mathrm{Ai}'-\mathrm{Ai}\,\mathrm{Bi}'\right)
=\frac{\hbar}{\pi m_{ox}\ell}.
\end{equation}

In the metal the wave is $\alpha e^{ik_xx}+\beta e^{-ik_xx}$. Continuity of $\psi$ and of $\psi'/m$ at $x=0$, the second of which preserves the flux between different masses, requires
\begin{equation}
\alpha+\beta=\psi(0),\qquad
\frac{ik_x}{m_M}(\alpha-\beta)=\frac{\psi'(0)}{m_{ox}} .
\end{equation}
Adding the first equation to $m_M/(ik_x)$ times the second gives
\begin{equation}
\alpha=\frac12\left[\psi(0)+\frac{m_M}{ik_xm_{ox}}\psi'(0)\right].
\end{equation}
For a thick barrier $z_0=b/(qF\ell)$ is large. Then $\mathrm{Ai}$ is negligible at the interface, and $\mathrm{Bi}(z_0)\simeq\pi^{-1/2}z_0^{-1/4}e^{G/2}$, because $\tfrac23z_0^{3/2}=G/2$. To the same order $\psi'(0)=-\kappa_0\psi(0)$ with $\kappa_0=\sqrt{z_0}/\ell$. Define the velocities $v_M=\hbar k_x/m_M$ and $v_{ox}=\hbar\kappa_0/m_{ox}$. Since $-1/i=i$,
\begin{equation}
|\alpha|^2=\frac{|\psi(0)|^2}{4}\left|1+i\frac{v_{ox}}{v_M}\right|^2
=\frac{e^{G}}{4\pi\sqrt{z_0}}\left(1+\frac{v_{ox}^2}{v_M^2}\right).
\end{equation}
The transmission is the ratio of outgoing to incident flux:
\begin{align}
T&=\frac{j}{v_M|\alpha|^2}
=\frac{4\hbar\sqrt{z_0}}{m_{ox}\ell\,v_M}\,
\frac{e^{-G}}{1+v_{ox}^2/v_M^2}\nonumber\\
&=P\,e^{-G},\qquad
P=\frac{4v_Mv_{ox}}{v_M^2+v_{ox}^2}.
\label{eq:P}
\end{align}
The last step uses $\hbar\sqrt{z_0}/(m_{ox}\ell)=v_{ox}$. The factor $P$ is at most 2, reached for equal velocities, because $(v_M-v_{ox})^2\ge0$. It becomes small for a strong velocity mismatch.

For an electron at the Fermi level moving along the normal, $v_{ox}^2/v_M^2=(\phi/m_{ox})/(E_F/m_M)=7.5/5=1.5$, and
\begin{equation}
P=\frac{4\sqrt{1.5}}{1+1.5}=1.96 .
\end{equation}
The Fermi-sphere integral with the full Airy transmission gives 171 A/m$^2$, which is 1.95 times $J_{WKB}$ and 1.87 times $J_{FN}$. The prefactor $A$ is therefore that of the bare WKB model; for a sharp interface with these matching conditions, which are themselves a model of the metal-oxide boundary, the current in this example is nearly twice as large. The metal mass also returns here, through $v_M$. Its cancellation in the first half is a property of the bare exponential.

At fixed $\phi$ the leading factor $P$ does not depend on $F$. It shifts the intercept of a Fowler-Nordheim plot by $\ln P$ and leaves the slope alone. An intercept cannot separate $P$ from $1/\phi$, so the slope is the safer source of information. For a triangular barrier, a parabolic band and zero temperature it fixes the product $\sqrt{m_{ox}}\,\phi^{3/2}$. Three electronvolts into the gap the band need not be parabolic: a two-band form $\kappa^2\propto y(1-y/E_g)$ multiplies the exponent and the slope by about $1-3\phi/(10E_g)$, which is 0.9 for $E_g=9$ eV. A fitted $m_{ox}$ is therefore an average over the barrier, not the band-edge mass.

\subsection{When zero temperature is good enough}

At temperature $\Theta$, with the chemical potential kept at $E_F$, the step in occupation becomes a Fermi function. The transverse integral at fixed $W$ replaces $\varepsilon$ in the supply function by
\begin{equation}
\int_0^\infty\frac{ds}{1+e^{(s-\varepsilon)/k_B\Theta}}
=k_B\Theta\ln\!\left(1+e^{\varepsilon/k_B\Theta}\right),
\end{equation}
which tends to $\varepsilon$ for $\varepsilon\gg k_B\Theta$. States above the Fermi level, $\varepsilon<0$, now contribute. Keep the linearized exponent and set $p=k_B\Theta/d$ and $y=-\varepsilon/(k_B\Theta)$. Dividing by the zero-temperature result $d^2$ gives
\begin{align}
\frac{J(\Theta)}{J(0)}&=p^2\int_{-\infty}^{\infty}\ln(1+e^{-y})\,e^{py}dy\nonumber\\
&=p\int_{-\infty}^{\infty}\frac{e^{py}}{1+e^{y}}\,dy\equiv pI .
\end{align}
The second line is an integration by parts; its boundary terms vanish for $0<p<1$. To find $I$, integrate the same function around a rectangle between the real axis and the line $\mathrm{Im}\,y=2\pi$. The upper side contributes $-e^{2\pi ip}I$, the distant vertical sides vanish, and the enclosed pole at $y=i\pi$ has residue $-e^{i\pi p}$. Hence $(1-e^{2\pi ip})I=-2\pi i\,e^{i\pi p}$, so $I=\pi/\sin(\pi p)$ and
\begin{equation}
\frac{J(\Theta)}{J(0)}=\frac{\pi p}{\sin(\pi p)}
=1+\frac{\pi^2p^2}{6}+\cdots .
\label{eq:thermal}
\end{equation}

At 300 K, $k_B\Theta=0.02585$ eV and $p=0.290$. The formula gives 1.153, and the full WKB exponent gives 1.159 relative to its own zero-temperature current. Neglecting temperature thus underestimates the current by about 14 percent of its 300 K value. Since $p\propto1/F$, the factor also bends the Fowler-Nordheim plot. To leading order it reduces the magnitude of the slope by the fraction $\pi^2p^2/(3G_0)$, about 1 percent here, and lowers the tangent intercept by $\pi^2p^2/6=0.14$. Both shifts exceed those caused by the linearization.

Because $d\propto F$, the parameter $p$ grows as the field falls. At 0.25 V/nm, $d=2\phi/(3G_0)=0.022$ eV, which is less than $k_B\Theta$ at 300 K. Equation (\ref{eq:thermal}) then has no meaning: the linearized transmission rises with energy faster than the occupation falls. The good agreement found at that field in the linearization test is a zero-temperature statement and does not justify using (\ref{eq:r2}) there at room temperature. The integral with the thermal supply and the unexpanded exponent is needed, including emission over the barrier where it matters.

\subsection{Conditions in a gate stack, and evaluation}

The turning point at the Fermi level is $\phi/(qF)=3.0$ nm in the example. Electrons with larger $\varepsilon$ emerge farther in, at 3.17 nm for the mean value of 0.171 eV. These turning points must lie inside the layer that touches the injecting metal, and $F$ is the field in that layer, not the gate voltage divided by the total thickness. If the layer is thinner, the electron enters the next material while still under the barrier, and (\ref{eq:r2}) does not apply. With a different tunnelling mass in the second layer, the transverse energy enters its decay constant with that mass. The exponent then depends on $E$ and $k_t$ separately, and the single variable $W$ no longer suffices. The integral over wavevectors (\ref{eq:Jdef}) remains usable with the appropriate $T(E,k_t)$.

For evaluation in SI units $\phi$ must be in joules. If the barrier is given as a potential $\Phi=\phi/q$ in volts, one charge cancels and $A=q^2/(8\pi h\Phi)$. At low field it is safer to compute
\begin{equation}
\ln J_{FN}=\ln A+2\ln F-\frac BF ,
\end{equation}
with $J$, $A$ and $F$ as numerical values in SI units, and to exponentiate last, since $e^{-B/F}$ can underflow. The mass ratio of (\ref{eq:normal}) should enter only if the transmission is meant to depend on the metal's normal energy, and $P$ only if a sharp interface is meant. In this example the first choice multiplies the WKB current by 2.5 and the second by 1.95, so both should be recorded with any fitted parameters. They are not the largest model choices for a real oxide. The field of the example, 10 MV/cm, is near the breakdown field of SiO$_2$. There the omitted image force lowers the top of the barrier by $[q^3F/(4\pi\epsilon_0\epsilon_r)]^{1/2}$, which is 0.6 to 0.8 eV for $\epsilon_r$ between 3.9 and about 2, and raises the current at fixed $\phi$ and $m_{ox}$ by roughly a factor 4 to 11. The barrier shape and the dispersion in the gap must be recorded as well. The numerical output lists the values for each case.

\section*{Computed results}
\begin{verbatim}
Barrier phi: 3.00 eV
Fermi energy E_F: 5.00 eV
Oxide mass m_ox/m_e: 0.40 (dimensionless)
Metal mass m_M/m_e: 1.00 (dimensionless)
Field F: 1.00 V/nm
Turning point phi/(qF): 3.000 nm
Exponent G0, closed form: 22.4486 (dimensionless)
Exponent G0, quadrature: 22.4486 (dimensionless)
Slope field G0*F: 22.4486 V/nm
Energy scale d, formula: 0.08909 eV
Energy scale d, finite difference: 0.08909 eV
Supply coefficient: 6.4732e+13 A/(m^2 eV^2)
Prefactor A: 5.1381e-07 A/V^2
A*F^2: 5.1381e+11 A/m^2
exp(-G0): 1.7811e-10 (dimensionless)
J, Fowler-Nordheim formula: 91.517 A/m^2
J, same converted: 9.1517e-03 A/cm^2
J, full WKB over Fermi sphere: 87.778 A/m^2
J, full WKB from supply function: 87.778 A/m^2
J, full WKB with m_M/m_e = 0.3: 87.778 A/m^2
J, full WKB with m_M/m_e = 1.0: 87.778 A/m^2
J, full WKB with m_M/m_e = 2.0: 87.778 A/m^2
J, normal-energy convention: 219.446 A/m^2
Convention ratio: 2.5000 (dimensionless)
J_WKB/J_FN: 0.95914 (dimensionless)
1 - 1/G0: 0.95545 (dimensionless)
Lower test field: 0.25 V/nm
G0 at lower field: 89.7944 (dimensionless)
J_WKB/J_FN at lower field: 0.98912 (dimensionless)
1 - 1/G0 at lower field: 0.98886 (dimensionless)
Mean depth below Fermi level, full WKB: 0.17114 eV
Mean depth, linearized 2d: 0.17818 eV
Interface factor P at E_F: 1.9596 (dimensionless)
J, Airy transmission: 171.438 A/m^2
J_Airy/J_WKB: 1.9531 (dimensionless)
J_Airy/J_FN: 1.8733 (dimensionless)
Temperature for correction: 300 K
Thermal energy: 0.02585 eV
p = thermal energy/d: 0.2902 (dimensionless)
Thermal factor, linearized formula: 1.1532 (dimensionless)
Thermal factor, full WKB: 1.1594 (dimensionless)
\end{verbatim}
